# Decimation for the surface Green function in screened KKR: test program

```python
"""
Result under test: decimation of a semi-infinite block-tridiagonal screened KKR
matrix M. After n steps the inverse surface block is exactly that of a stack of
N = 2**n layers. Let Gamma be the sum of the slowest
inward and outward decay rates of the bulk modes per layer. The error decays as
exp(-N*Gamma) if the cut scatters the slowest inward mode into the slowest
outward one, as it does in this model; uncoupled sectors can decay faster.
For small Im E, Gamma is proportional to Im E inside a band, stays finite in a
gap and goes as the square root of Im E at a band edge.

Symbols (Rydberg units, energies in Ry, lengths in bohr):
 M[i,i] = D, M[0,0] = Ds, M[i,i+1] = -A, M[i+1,i] = -B, G = inverse of M
 K = in-plane wave numbers, kappa = sqrt(E - K**2), V = planar scatterer strength
 lam = factor of a bulk mode from one layer to the next, eta = Im E
 gamma = lower bound of the anti-Hermitian part (M - M^dagger)/(2i)
Model: delta-function planes, modulated along x, each shifted sideways relative to
the previous one, vacuum outside. Impenetrable reference planes screen exactly.
"""
import numpy as np
from numpy.linalg import eig, eigvalsh, inv, matrix_power, norm, solve
from mpmath import mp
from scipy.constants import physical_constants
from scipy.optimize import brentq

spacing, period, shift = 4.0, 10.0, 2.0
k_par, v_mean, v_mod = 0.15, -0.3, -0.1
energy, eta, tol = 0.3, 0.02, 1e-9
K = k_par + 2 * np.pi * np.arange(-2, 3) / period
nc = len(K)
V = v_mean * np.eye(nc) + v_mod * (np.eye(nc, k=1) + np.eye(nc, k=-1))


def stack_blocks(E):
    kappa = np.sqrt(complex(E) - K**2)
    hop = kappa / np.sin(kappa * spacing)
    cot = 1 / np.tan(kappa * spacing)
    A = -np.diag(hop * np.exp(-1j * K * shift))
    B = -np.diag(hop * np.exp(1j * K * shift))
    D = np.diag(-2 * kappa * cot) - V
    Ds = np.diag(-kappa * cot + 1j * kappa) - V
    return Ds, D, A, B


def decimate(Ds, D, A, B, steps):
    history = [(Ds, D, A, B)]
    for _ in range(steps):
        X, Y = solve(D, A), solve(D, B)
        Ds, D, A, B = Ds - A @ Y, D - A @ Y - B @ X, A @ X, B @ Y
        history.append((Ds, D, A, B))
    return history


def bulk_modes(E):
    _, D, A, B = stack_blocks(E)
    companion = np.block([[np.zeros((nc, nc)), np.eye(nc)],
                          [-solve(A, B), solve(A, D)]])
    lam, vec = eig(companion)
    return lam, vec[:nc]


def mode_solution(E):
    """Exact semi-infinite surface G, transfer matrix and decay rate Gamma."""
    Ds, D, A, B = stack_blocks(E)
    lam, vec = bulk_modes(E)
    inward = abs(lam) < 1
    assert inward.sum() == nc
    X = vec[:, inward]
    transfer = X @ np.diag(lam[inward]) @ inv(X)
    rate = -np.log(abs(lam[inward]).max()) + np.log(abs(lam[~inward]).min())
    return inv(Ds - A @ transfer), transfer, rate


def finite_stack(E, N):
    Ds, D, A, B = stack_blocks(E)
    M = (np.kron(np.eye(N), D) - np.kron(np.eye(N, k=1), A)
         - np.kron(np.eye(N, k=-1), B))
    M[:nc, :nc] = Ds
    return M


def gamma_bound(E):
    kappa = np.sqrt(complex(E) - K**2)
    half = np.tan(kappa * spacing / 2)
    return min((kappa * half).imag.min(), (-kappa / half).imag.min())


def steps_needed(history, exact):
    return next(n for n, blocks in enumerate(history)
                if norm(inv(blocks[0]) - exact, 2) < tol)


E = energy + 1j * eta
Ds, D, A, B = stack_blocks(E)
history = decimate(Ds, D, A, B, 14)
G_exact, transfer, Gamma = mode_solution(E)

# Decimated surface block against direct inversion of the N-layer stack
slab_mismatch = 0.0
for n in range(7):
    G_stack = inv(finite_stack(E, 2**n))
    G_dec = inv(history[n][0])
    slab_mismatch = max(slab_mismatch, norm(G_dec - G_stack[:nc, :nc], 2))
    # Error of the cut-off stack as one trip in and one trip back
    trip = G_stack[:nc, -nc:] @ A @ matrix_power(transfer, 2**n) @ G_exact
    assert np.allclose(G_exact - G_dec, trip, rtol=1e-8, atol=1e-10)
assert slab_mismatch < 1e-10
limit_mismatch = norm(inv(history[-1][0]) - G_exact, 2)
assert limit_mismatch < 1e-10

# Unscreened KKR: single-plane t matrices and free propagators, laboratory frame
layers = 240
kappa = np.sqrt(E - K**2)
distance = spacing * abs(np.subtract.outer(np.arange(layers), np.arange(layers)))
free = np.zeros((layers, nc, layers, nc), complex)
for m in range(nc):
    free[:, m, :, m] = np.exp(1j * kappa[m] * distance) / (2j * kappa[m])
free = free.reshape(layers * nc, layers * nc)
g_site = np.diag(1 / (2j * kappa))
kkr = -free
for i in range(layers):
    phase = np.exp(-1j * K * shift * i)
    V_layer = phase[:, None] * V * phase.conj()[None, :]
    t_layer = solve(np.eye(nc) - V_layer @ g_site, V_layer)
    block = slice(i * nc, (i + 1) * nc)
    kkr[block, block] = inv(t_layer)
G_kkr = g_site + free[:nc] @ solve(kkr, free[:, :nc])
kkr_mismatch = norm(G_kkr - G_exact, 2)
assert kkr_mismatch < 1e-9

# Positivity and the guaranteed error bound
gamma = gamma_bound(E)
M = finite_stack(E, 12)
lowest = eigvalsh((M - M.conj().T) / 2j).min()
assert gamma > 0 and lowest >= gamma * (1 - 1e-9)
gamma_small = gamma_bound(energy + 1j * eta / 2)
assert abs(gamma / gamma_small - 2) < 0.03
theta = np.log1p(gamma / (2 * (norm(A, 2) + norm(B, 2))))
errors = [norm(inv(h[0]) - G_exact, 2) for h in history]


def guaranteed(n):
    return norm(A, 2) * (2 / gamma)**2 * np.exp(-theta * (2 * 2**n - 1))


for n, error in enumerate(errors):
    if error > 1e-12:  # below this, rounding dominates the measured error
        assert error <= guaranteed(n)
n_guaranteed = next(n for n in range(40) if guaranteed(n) < tol)

# Asymptotic rate from high-precision decimation, beyond the reach of doubles
mp.dps = 120
s, d, a, b = [mp.matrix(x.tolist()) for x in (Ds, D, A, B)]
surface = [s**-1]
for _ in range(13):
    d_inv = d**-1
    ab, ba = a * d_inv * b, b * d_inv * a
    s, d, a, b = s - ab, d - ab - ba, a * d_inv * a, b * d_inv * b
    surface.append(s**-1)
log_err = [float(mp.log(mp.mnorm(surface[n] - surface[-1], 'f'))) for n in (9, 10)]
rate_measured = (log_err[0] - log_err[1]) / 512
# one percent allows for the next modes still present at finite N
assert abs(rate_measured / Gamma - 1) < 0.01

# Group velocities from mode phases at real energy, tested at small Im E
step = 1e-4
lam_lo, lam_hi = bulk_modes(energy - step)[0], bulk_modes(energy + step)[0]
lam_lo = lam_lo[abs(abs(lam_lo) - 1) < 1e-6]
lam_hi = lam_hi[abs(abs(lam_hi) - 1) < 1e-6]
assert len(lam_lo) == len(lam_hi) >= 2
slopes = np.array([np.angle(lam_hi[np.argmin(abs(lam_hi - z))] / z) / (2 * step)
                   for z in lam_lo])
v_in = spacing / slopes[slopes > 0].min()
v_out = spacing / (-slopes[slopes < 0]).min()
rate_per_eta = spacing * (1 / v_in + 1 / v_out)
assert abs(mode_solution(energy + 1e-3j)[2] / (1e-3 * rate_per_eta) - 1) < 0.01

# Steps needed as Im E is halved
eta_table = []
for width in (0.04, 0.02, 0.01, 0.005, 0.0025):
    z = energy + 1j * width
    exact, _, rate = mode_solution(z)
    count = steps_needed(decimate(*stack_blocks(z), 16), exact)
    estimate = np.log2(np.log(1 / tol) / rate)
    assert abs(count - estimate) < 1.5
    eta_table.append((width, rate, estimate, count))
assert 3 <= eta_table[-1][3] - eta_table[0][3] <= 5


# One channel: laterally uniform planes at zero in-plane wave number
def one_channel(z):
    q = np.sqrt(complex(z))
    diag = -2 * q / np.tan(q * spacing) - v_mean
    hop = -q / np.sin(q * spacing)
    cosine = np.cos(q * spacing) + v_mean * np.sin(q * spacing) / (2 * q)
    lam = cosine + np.sqrt(cosine**2 - 1)
    lam = 1 / lam if abs(lam) > 1 else lam
    return diag, hop, cosine, lam


def one_channel_run(z, steps):
    diag, hop, _, _ = one_channel(z)
    d1, a1 = np.array([[diag]]), np.array([[hop]])
    return decimate(d1, d1, a1, a1, steps)


diag, hop, cosine, lam = one_channel(E)
run = one_channel_run(E, 6)
for n, blocks in enumerate(run):
    N = 2**n
    formula = lam / hop * lam**(2 * N) * (1 - lam**2) / (1 - lam**(2 * N + 2))
    assert abs(lam / hop - 1 / blocks[0][0, 0] - formula) < 1e-11
    if n < 5:
        ratio = blocks[1][0, 0] / (2 * blocks[2][0, 0])
        assert abs(ratio / np.cos(N * np.arccos(cosine)) - 1) < 1e-9

tiny, gap_energy = 1e-9, 0.54
_, hop_gap, _, lam_gap = one_channel(gap_energy + 1j * tiny)
gap_steps = steps_needed(one_channel_run(gap_energy + 1j * tiny, 12),
                         np.array([[lam_gap / hop_gap]]))
assert gap_steps <= 7
_, hop_band, _, lam_band = one_channel(energy + 1j * tiny)
G_band = lam_band / hop_band
band_error = min(abs(1 / h[0][0, 0] - G_band)
                 for h in one_channel_run(energy + 1j * tiny, 12))
assert band_error > 0.5 * abs(G_band.imag)
edge = brentq(lambda x: one_channel(x)[2].real + 1, 0.4, 0.55)
edge_rates = [-np.log(abs(one_channel(edge + 1j * w)[3])) for w in (1e-5, 4e-5)]
assert abs(edge_rates[1] / edge_rates[0] - 2) < 0.02

ry_ev = physical_constants['Rydberg constant times hc in eV'][0]
print(f"layer spacing {spacing} bohr, period {period} bohr, shift {shift} bohr")
print(f"in-plane wave number {k_par} 1/bohr, plane waves {nc}")
print(f"V mean {v_mean} Ry bohr, V coupling {v_mod} Ry bohr")
print(f"Re E {energy} Ry, Im E {eta} Ry = {eta * ry_ev:.4f} eV")
print("n, layers, surface density -Im Tr G/pi [1/(Ry bohr)], error [1/(Ry bohr)]")
for n in range(8):
    density = -np.trace(inv(history[n][0])).imag / np.pi
    print(f"  {n}  {2**n:4d}  {density:.8f}  {errors[n]:.3e}")
print(f"exact surface density in this plane-wave basis {-np.trace(G_exact).imag / np.pi:.8f} 1/(Ry bohr)")
print(f"max mismatch, decimation vs finite stacks {slab_mismatch:.1e} 1/(Ry bohr)")
print(f"mismatch, decimation vs bulk modes {limit_mismatch:.1e} 1/(Ry bohr)")
print(f"mismatch, unscreened KKR {layers} layers {kkr_mismatch:.1e} 1/(Ry bohr)")
print(f"Gamma from modes {Gamma:.6f} per layer")
print(f"Gamma measured, 512 to 1024 layers {rate_measured:.6f} per layer")
print(f"propagating modes at real E, both directions: {len(lam_lo)}")
print(f"fastest velocity inward {v_in:.4f}, outward {v_out:.4f} Ry bohr")
print(f"small-eta Gamma/eta {rate_per_eta:.4f} 1/Ry")
print(f"gamma {gamma:.6f} Ry bohr"
      if False else f"gamma {gamma:.6f} Ry bohr, lowest eigenvalue {lowest:.6f} Ry bohr")
print(f"norm A {norm(A, 2):.5f} Ry bohr, norm B {norm(B, 2):.5f} Ry bohr")
print(f"bound exponent theta {theta:.6f} per layer")
print(f"steps guaranteed by bound {n_guaranteed}, actually needed "
      f"{steps_needed(history, G_exact)}, error target {tol:.0e} 1/(Ry bohr)")
print("Im E [Ry], Gamma [per layer], estimated n, actual n")
for width, rate, estimate, count in eta_table:
    print(f"  {width:.4f}  {rate:.6f}  {estimate:.3f}  {count}")
print(f"one channel, k_par = 0, E = {energy} + {eta}i Ry:")
print(f"  D {diag:.6f} Ry bohr, a {hop:.6f} Ry bohr")
print(f"  cos(Bloch phase) {cosine:.6f}, |lam| {abs(lam):.6f}")
print(f"  after one step D/(2a) {run[1][1][0, 0] / (2 * run[1][2][0, 0]):.6f}")
print(f"gap: E {gap_energy} Ry, Im E {tiny:.0e} Ry, |lam| {abs(lam_gap):.6f}, "
      f"steps {gap_steps}")
print(f"band: E {energy} Ry, Im E {tiny:.0e} Ry, smallest error in 12 steps "
      f"{band_error:.4f} 1/(Ry bohr)")
print(f"band edge {edge:.6f} Ry, decay per layer {edge_rates[0]:.6f} at Im E 1e-5 Ry, "
      f"{edge_rates[1]:.6f} at 4e-5 Ry")
print("OK")
```

Output:

```
layer spacing 4.0 bohr, period 10.0 bohr, shift 2.0 bohr
in-plane wave number 0.15 1/bohr, plane waves 5
V mean -0.3 Ry bohr, V coupling -0.1 Ry bohr
Re E 0.3 Ry, Im E 0.02 Ry = 0.2721 eV
n, layers, surface density -Im Tr G/pi [1/(Ry bohr)], error [1/(Ry bohr)]
  0     1  1.20413632  1.472e+00
  1     2  0.69210043  1.154e+00
  2     4  0.72594723  6.976e-01
  3     8  0.87290734  3.590e-01
  4    16  0.92333350  9.279e-02
  5    32  0.90125319  7.927e-03
  6    64  0.90161371  6.537e-05
  7   128  0.90160130  4.749e-09
exact surface density in this plane-wave basis 0.90160130 1/(Ry bohr)
max mismatch, decimation vs finite stacks 4.6e-15 1/(Ry bohr)
mismatch, decimation vs bulk modes 9.0e-15 1/(Ry bohr)
mismatch, unscreened KKR 240 layers 8.9e-15 1/(Ry bohr)
Gamma from modes 0.148517 per layer
Gamma measured, 512 to 1024 layers 0.148517 per layer
propagating modes at real E, both directions: 4
fastest velocity inward 1.0955, outward 1.0552 Ry bohr
small-eta Gamma/eta 7.4421 1/Ry
gamma 0.007351 Ry bohr, lowest eigenvalue 0.014723 Ry bohr
norm A 0.61174 Ry bohr, norm B 0.61174 Ry bohr
bound exponent theta 0.003000 per layer
steps guaranteed by bound 13, actually needed 8, error target 1e-09 1/(Ry bohr)
Im E [Ry], Gamma [per layer], estimated n, actual n
  0.0400  0.295227  6.133  7
  0.0200  0.148517  7.124  8
  0.0100  0.074380  8.122  9
  0.0050  0.037205  9.122  10
  0.0025  0.018605  10.121  11
one channel, k_par = 0, E = 0.3 + 0.02i Ry:
  D 1.074357+0.146374j Ry bohr, a -0.669203-0.057287j Ry bohr
  cos(Bloch phase) -0.806168-0.040353j, |lam| 0.934392
  after one step D/(2a) 0.296558+0.130125j
gap: E 0.54 Ry, Im E 1e-09 Ry, |lam| 0.816498, steps 6
band: E 0.3 Ry, Im E 1e-09 Ry, smallest error in 12 steps 0.8836 1/(Ry bohr)
band edge 0.457329 Ry, decay per layer 0.002353 at Im E 1e-5 Ry, 0.004706 at 4e-5 Ry
OK
```
